# Why off-axis steps copy 6H-SiC stacking and wide terraces lose it

## Result

A new SiC bilayer on the Si face can take two orientations, and both bond equally well to the crystal below. At an existing step edge the choice has already been made: a fully bonded bilayer can have just one orientation throughout, so material joining the edge continues it. The steps of an off-axis wafer expose every layer of the ABCACB sequence, and lateral growth therefore copies 6H.

A nucleus on a basal terrace has no lateral neighbour. It is guided only by small interlayer energies (3 to 17 meV per Si–C pair in the model below), which can favour cubic continuation even where 6H is the more stable bulk crystal. Such nuclei form when terraces are wide, because the peak adatom supersaturation grows as the square of the terrace width.

In the example below (1773 K, 2.5 µm/h), a 3.5° miscut gives 4.1 nm terraces and negligible nucleation, while a 0.2° miscut gives 72 nm terraces and of the order of one nucleus per terrace patch per layer. In the stacking model used here, terrace nucleation does not by itself produce 3C: nuclei whose orientation is frozen at a small size give disordered stacking, and long cubic blocks need a further condition, derived below. On real on-axis 6H wafers in this temperature range the usual product is twinned 3C, so the disordered limit is a property of these model parameters, not a prediction for such films.

## Two positions from below, one from the side

Take ideal tetrahedral geometry with lattice period $a=0.308$ nm and bilayer height $h=0.252$ nm. On the Si face, each new C atom sits directly above a surface Si atom. The new Si atoms then sit $h/4$ higher, each over the centre of a triangle of C atoms. Half of these triangles point up and half point down, which gives the two orientations.

Their distances to the crystal below first differ at the C atoms of the preceding bilayer, which lie $5h/4$ lower. In one orientation the new Si is directly above such a C, at $5h/4=0.315$ nm. In the other it is displaced sideways by $a/\sqrt3$, at $\sqrt{(5h/4)^2+a^2/3}=0.362$ nm. The bond length is 0.189 nm, so no nearest-neighbour bond distinguishes the two. The difference in energy is correspondingly small.

The lateral constraint is much stronger. Six triangles surround each C atom, alternately up and down. The C atom needs three Si neighbours in the bilayer. Adjacent triangle centres are $a/\sqrt3=0.178$ nm apart, less than even a Si–C bond, so two adjacent triangles cannot both hold Si. Three filled places in a ring of six, with no two adjacent, must alternate: all up or all down. Two neighbouring C atoms share one up and one down triangle. If the first C has its up triangles filled, the shared up triangle is filled, and the second C must also be of the up type. The argument passes from atom to atom through the sheet.

An enumeration of all $2^{18}$ Si fillings of a periodic $3\times3$ C sheet tested this. Two fillings were perfect, and one remained when a single Si atom was prescribed. That atom plays the part of the step edge.

A wrong orientation beside an edge therefore needs a defective boundary. In an up domain, a C atom has two Si neighbours on the upper side of its row and one on the lower side; in a down domain these numbers are exchanged. With up below and down above, a boundary C has $1+1=2$ neighbours, so one bond is missing per period $a$. With the domains exchanged it would have $2+2=4$, which is overcrowded. Leaving out one Si row cures the overcrowding and leaves two C rows with two neighbours each: two missing bonds per period. A boundary running perpendicular to the rows needs $\sqrt3$ missing bonds per length $a$, so one bond per period is the cheapest of these cases.

Suppose that a missing bond costs 1 eV, a deliberately low assumed value. The stacking preference derived below is at most 3 meV per pair in favour of a cubic error. The wrong domain would need $1/0.003\approx333$ rows to repay one boundary. With row spacing $a\sqrt3/2$, this is 89 nm, far wider than a 4.1 nm terrace.

## How far the copy reaches

Let the substrate surface descend as $z=-x\tan\theta$ from its upstream edge at $x=0$, with $\theta$ the miscut. After growth of thickness $d$, the surface lies at $z=d-x\tan\theta$. A layer at that height has an upstream part in the substrate if $z\le0$, that is, if

$$x\ge \frac{d}{\tan\theta}.$$

Beyond this distance, each film layer is the sideways extension of a substrate layer. Nearer to the edge, the upper layers have no source. For a 10 µm film at 3.5° the untemplated strip is 163 µm wide. It can become a basal facet, so cubic material there does not by itself show that step flow failed elsewhere.

## Why a terrace can prefer cubic stacking

Give each layer a spin $\sigma=+1$ for a rotation A→B→C→A and $-1$ for the reverse. Then 3C is $++++\ldots$ and 6H is $+++---$. A model with couplings up to third neighbours has energy per pair

$$E=-\sum_{n=1}^{3}J_n\langle\sigma_i\sigma_{i+n}\rangle .$$

For 3C all three averages are 1. Around one 6H period, four first-neighbour products are positive and two negative, giving $1/3$; two second-neighbour products are positive and four negative, giving $-1/3$; all third-neighbour products are negative, giving $-1$. Hence

$$E_{3C}=-J_1-J_2-J_3,\qquad E_{6H}=-\tfrac13J_1+\tfrac13J_2+J_3,$$

$$E_{6H}-E_{3C}=\tfrac23\,(J_1+2J_2+3J_3).$$

With round model values $J_1,J_2,J_3=5.0,-3.0,-0.5$ meV, $E_{6H}=-3.17$ meV and $E_{3C}=-1.50$ meV. The model energies of 4H and 2H are $-3.00$ and $7.50$ meV, so 6H is the lowest of these four.

Growth, however, adds one layer to a stack that is already fixed. If the layers below have spins $\sigma_1,\sigma_2,\sigma_3$, counted downward, a new layer of spin $s$ contributes

$$\Delta E=-s\varphi,\qquad \varphi=J_1\sigma_1+J_2\sigma_2+J_3\sigma_3 .$$

After $+++$ the field is $\varphi=f=J_1+J_2+J_3=1.5$ meV. The next layer prefers $+$, although 6H requires $-$. Cubic continuation is favoured by $2f=3$ meV per pair.

The bulk preference for 6H appears later. Reversal gives successive layer energies $+1.5,-8.5,-2.5$ meV, with sum $-9.5$ meV. Cubic continuation gives $-1.5$ meV three times, with sum $-4.5$ meV. The reversal loses 3 meV at the first layer and gains 8 meV over the next two. A nucleus choosing the first layer cannot use that later gain.

A cubic preference of the single added layer and a bulk energy of 6H below that of 3C occur together when $f>0$ and $J_1+2J_2+3J_3<0$, or

$$-(J_2+J_3)<J_1<-(2J_2+3J_3).$$

Here the window is $3.5<J_1<7.5$ meV. Choosing the cheapest layer each time led to 3C from all six terminations of 6H.

### Temperature and nucleus size

Let $N$ be the number of pairs in the nucleus when its orientation last equilibrates. Its two orientations differ in energy by $2N\varphi$, so spin $+$ has probability

$$p_+=\frac{1}{1+\exp(-2N\varphi/kT)} .$$

At 1773 K, $kT=152.8$ meV. For $N=7.3$, the critical size found below for the wide terrace, the probabilities of the three correct choices in half a period are 0.464, 0.693 and 0.559. The first is the reversal. The other half repeats them with all spins inverted, so a full period is copied with probability

$$(0.464\times0.693\times0.559)^2\approx0.032 .$$

Larger nuclei do not rescue the copy. As $N\to0$ every choice is a coin toss and the probability tends to $2^{-6}=0.016$. As $N\to\infty$ the reversal factor tends to zero. Between these limits the largest value for these couplings is 0.063, at $N=30$.

The same formula tells when cubic blocks become long. After three equal spins, the probability of another cubic layer is $q=1/[1+\exp(-2fN/kT)]$. The mean number of further cubic layers is

$$\sum_{m=0}^{\infty}m(1-q)q^m=\frac{q}{1-q}=\exp\!\left(\frac{2fN}{kT}\right).$$

For $N=100$ this is 7.1, and a random stacking simulation gave the same value to two digits. A mean of 100 layers needs $N=kT\ln100/(2f)\approx235$, an island of radius 2.5 nm. The critical nucleus on the wide terrace is much smaller. With the parameters used here, long cubic blocks stacked by separate nuclei therefore require that islands can still change orientation after becoming supercritical, or that $f$ is larger. There is also a persistence mechanism: a cubic island several bilayers high has side steps of its own, and these copy cubic stacking laterally by the same rule that copies 6H at substrate steps.

Terraces ending in $+++$ and $---$ favour opposite cubic rotations. Inclusions begun on different terraces can thus be twins of each other.

## When terraces nucleate

### Adatom supply

Treat SiC pairs as one growth species. A growth rate $R$ deposits $F=R/h=2.756$ bilayers per second. Single-bilayer steps are separated by $L=h/\tan\theta$. Let $n(x)$ be the adatom number per site, $D$ the diffusivity, and let the steps hold $n=n_e$, the equilibrium value. With $x$ now measured from the terrace centre, steady diffusion without desorption obeys

$$D n''+F=0,\qquad n(\pm L/2)=n_e .$$

Two integrations, with zero slope at the centre, give

$$n-n_e=\frac{F}{2D}\left(\frac{L^2}{4}-x^2\right),\qquad S_{\max}-1=\frac{FL^2}{8Dn_e},$$

where $S=n/n_e$.

### Nucleation rate

For a disc of $N$ pairs, each of area $s=0.0822$ nm², the perimeter is $2\sqrt{\pi sN}$. With step energy $\gamma$ per length and $l=\ln S$,

$$\frac{G_N}{kT}=-Nl+\varepsilon\sqrt N,\qquad \varepsilon=\frac{2\gamma\sqrt{\pi s}}{kT}.$$

Setting the derivative $-l+\varepsilon/(2\sqrt N)$ to zero gives

$$N^*=\left(\frac{\varepsilon}{2l}\right)^2,\qquad \frac{G^*}{kT}=-\frac{\varepsilon^2}{4l}+\frac{\varepsilon^2}{2l}=\frac{\varepsilon^2}{4l}.$$

The equilibrium cluster number per site is $c_N=\exp(-G_N/kT)$. For one pair this is $Se^{-\varepsilon}$, which must equal $Sn_e$; hence $n_e=e^{-\varepsilon}$.

Let $f_N$ be the actual cluster number, $\beta_N$ the attachment rate and $\alpha_N$ the detachment rate. The steady flux is $I=\beta_Nf_N-\alpha_{N+1}f_{N+1}$. Detailed balance, $\beta_Nc_N=\alpha_{N+1}c_{N+1}$, turns this into

$$\frac{I}{\beta_Nc_N}=\frac{f_N}{c_N}-\frac{f_{N+1}}{c_{N+1}} .$$

Summation cancels the intermediate terms. Since $f_1=c_1$ and $f_N/c_N\to0$ for large clusters, $1/I=\sum_N1/(\beta_Nc_N)$. Attachment follows the perimeter, $\beta_N=\beta_1\sqrt N$. Replacing the sum by an integral and setting $u=\sqrt N$, so that $dN/\sqrt N=2\,du$, gives

$$\frac1I\simeq\frac{2}{\beta_1}\int_{-\infty}^{\infty}e^{\varepsilon u-lu^2}\,du
=\frac{2}{\beta_1}\sqrt{\frac{\pi}{l}}\;e^{\varepsilon^2/4l},$$

$$I\simeq\frac{\beta_1}{2}\sqrt{\frac l\pi}\;e^{-\varepsilon^2/4l},\qquad
\beta_1\approx\frac{2\sqrt{\pi s}}{a}\,\frac Ds\,n_eS .$$

Extending the lower limit is accurate in the cases below, where the peak at $u=\varepsilon/2l$ lies well above the smallest cluster, $u=1$. The expression for $\beta_1$ assumes that the adatom density is undisturbed right up to the cluster edge. It overestimates attachment when diffusion limits the supply, and a correction is given below. For given $\beta_1$, direct solution of the cluster rate equations at $S=3$ and $S=11.7$ agreed with the formula for $I$ within 3%.

A patch $L\times L$ has $L^2/s$ sites, and one layer takes $1/F$. The number of nuclei per patch per layer is

$$M=\frac{L^2}{Fs}\langle I\rangle ,$$

with the average taken across the terrace. $M\ll1$ means that steps collect nearly all the material.

### Numbers for two wafers

Take $\gamma=2.0$ eV/nm and $D=10^8$ nm²/s. Then $\varepsilon=13.30$, $n_e=1.67\times10^{-6}$ and $Dn_e=167$ nm²/s.

**Miscut 3.5°.** Here $L=4.12$ nm and

$$S_{\max}-1=\frac{2.756\times4.12^2}{8\times167}=0.035 .$$

The barrier is about 1290 $kT$. The formal critical nucleus, 37,500 pairs, is wider than the terrace. The formal $M\sim10^{-556}$ means that nucleation is absent from this ideal model, and its exponent has no further significance.

**Miscut 0.2°.** Here $L=72.2$ nm and $S_{\max}=11.7$, so $l=2.46$, $N^*=7.3$ and the barrier is $18.0\,kT$. At the centre, $\beta_1\approx7.9\times10^4$ s⁻¹ and $I\approx5.5\times10^{-4}$ s⁻¹ per site. The factor $L^2/(Fs)$ is $2.3\times10^4$ s, which would give about 13 nuclei if the central rate held everywhere. Averaging over the terrace gives $M=3.8$.

This is too high, because a cluster depletes the adatoms around it. Most atoms that leave the cluster return to it instead of reaching a step, which slows net attachment and detachment alike. Consider a disc of radius $r$ at the terrace centre. Its edge captures at the rate $(2\pi r/a)(D/s)$ times the local adatom number per site. Diffusion supplies it at $2\pi(D/s)/\ln(2L/\pi r)$ times the difference between the distant and local numbers, where $2L/\pi$ is the effective outer radius between two absorbing steps. Equating the two currents reduces the rates by the factor

$$1+\frac ra\ln\frac{2L}{\pi r}.$$

For the critical nucleus, $r=0.44$ nm and the factor is 7.6. Applied across the terrace, the correction lowers $M$ to about 0.5. A value of order one signals that pure step flow is being lost; it is not an accurate island count.

Without the depletion correction the threshold $M=1$ lies at 0.215°, or $L=67$ nm; with it, at 0.19°. It depends on the step energy: at fixed $D$ and $T$, 1.8 eV/nm gives 0.15° and 2.2 eV/nm gives 0.29° without the correction, and 0.14° and 0.26° with it. The threshold rises with $\gamma$ because $n_e=e^{-\varepsilon}$ falls, and the resulting gain in supersaturation outweighs the dearer edge. This trend comes from extending the disc formula down to one pair, which ties $n_e$ to $\gamma$; on a real surface the two need not be tied. If $n_e$ is held at $1.67\times10^{-6}$ and $c_N=n_eS\exp[-(G_N-G_1)/kT]$, the trend reverses: with the correction, 1.8 eV/nm gives 0.22° and 2.2 eV/nm gives 0.17°. The 0.2° wafer is thus a marginal case, on either side of the threshold within this range.

## Real surfaces and neglected effects

The growth conditions are in the rough range of 6H-SiC vapour deposition, and 3.5° is a familiar 6H miscut. The values of $D$, $\gamma$ and $J_n$ are round model parameters. Separate Si and C species, their ratio and surface hydrogen are left out; they can alter all three.

**Step bunching** is a serious departure on real wafers. Six-bilayer steps at 3.5° have $L=24.7$ nm. The excess supersaturation rises by $6^2=36$, giving $S_{\max}=2.26$. Even without the depletion correction, which would lower it further, $M$ is only $4\times10^{-18}$, or 0.025 nuclei per cm² in a 10 µm film.

**Slow attachment** also raises the supply. If a step captures at rate $k(n-n_e)$ from each side, the arriving flux $FL/2$ requires an edge excess $FL/(2k)$. This multiplies $S_{\max}-1$ by $1+4(D/k)/L$. For $D/k=10$ nm on single steps at 3.5°, $S_{\max}=1.37$ and the barrier is still $139\,kT$.

The two effects together are more dangerous. The excess becomes $0.0349\times36\times(1+40/24.7)\approx3.3$, and the barrier falls to about $30\,kT$, against $54\,kT$ for bunching alone. The exponential factor rises by $e^{24}\sim10^{10}$, which turns 0.025 nuclei per cm² into some $10^8$–$10^9$. The full terrace average gives $4\times10^9$ without the depletion correction, $5\times10^8$ with it, and $1\times10^8$ if the same slow attachment also acts at the edge of the nucleus. $M$ per patch remains far below one. Step flow can therefore dominate the growth rate while the film still contains many nuclei, and a low defect density is a stricter demand than $M\ll1$.

**Desorption** lowers the peak. At fixed measured growth rate and desorption length $\lambda$, the diffusion equation gives the factor $(4\lambda/L)\tanh(L/4\lambda)$ for $S_{\max}-1$. At 0.2° the reduction reaches 10% for $\lambda=31$ nm and is smaller for longer $\lambda$. **Step motion** is measured by $FL^2/D=1.4\times10^{-4}$ at 0.2° and is negligible.

The sign of $f$ at a real growing surface is less certain than the geometry. Lowering $J_1$ to 2 meV reverses $f$, so that the first layer of each half period now favours 6H. The field for the second layer falls from 8.5 to 5.5 meV, and that for the third changes from 2.5 meV in favour of 6H to 0.5 meV against it. The probability of copying a period at $N=7.3$ is then 0.027, still small. For nuclei this small, the template is lost with or without a cubic preference; a bias toward long cubic blocks does need one. Large nuclei that equilibrate could copy 6H if all three fields favoured it, which for these values of $J_2$ and $J_3$ means $2.5<J_1<3.5$ meV. In that range 4H has a lower bulk energy than 6H, so the copy would follow the template and not the most stable crystal.

## What to do in growth

- **Set miscut and rate together.** For single steps with fast attachment ($D/k\ll L$) at fixed temperature and chemistry, $S_{\max}-1\propto R/\tan^2\theta$. Doubling a small miscut then allows about four times the rate at the same peak supersaturation. With $D/k=10$ nm the gain is only 3.0 from 0.2° to 0.4° and 2.2 from 1.75° to 3.5°.
- **Control the widest terraces.** Bunching by a factor $m$ multiplies the excess by $m^2$ when attachment is fast, and by less when it is slow: 8.8 instead of 36 for six-bilayer steps at 3.5° with $D/k=10$ nm. Surface preparation should remove flat areas and obstacles that hold steps back, since the local width matters more than the wafer average.
- **Raise $Dn_e$ where possible.** Higher temperature does this if diffusion and adatom formation are thermally activated, as $n_e=e^{-\varepsilon}$ is here at fixed $\gamma$. Heating also lowers $\varepsilon$ and hence the barrier, so it helps only if $Dn_e$ rises fast enough: with $D$ and $n_e$ both held fixed, 100 K more would raise $M$ at 0.2° from 0.5 to 1.7.
- **Allow for the upstream edge.** Exclude a strip of width $d/\tan\theta$ when judging whether the process copies the polytype.

The numerical output lists the nucleation values without the depletion correction.

## Computed values

```
Input: a = 0.308 nm, bilayer height h = 0.252 nm, area per pair = 0.0822 nm^2
Input: T = 1773 K, kT = 0.1528 eV, growth rate = 2.5 um/h
Input: D = 1.0e+08 nm^2/s, step energy = 2.0 eV/nm
Input: J1, J2, J3 = 5.0, -3.0, -0.5 meV per pair
Deposition F = 2.756 bilayers/s
Shortest Si-C bond = 0.1887 nm; orientations first differ at 0.3150 nm
Perfect sheets in enumeration: free 2, with one seed Si 1
Missing bonds per period a at the two boundaries: 1 and 2
Input: assumed low cost of a missing bond = 1.0 eV
Rows a cubic domain needs to repay one boundary = 333, width 89 nm
Model bulk energy 3C = -1.500 meV per pair
Model bulk energy 6H = -3.167 meV per pair
Model bulk energy 4H = -3.000 meV per pair
Model bulk energy 2H = 7.500 meV per pair
Field f after +++ = 1.50 meV; cubic preference 2f = 3.00 meV per pair
Edge number eps = 13.301; equilibrium adatoms n_e = 1.674e-06 per site
Miscut 3.5 deg: L = 4.12 nm, peak S = 1.0349, ln S = 0.0343
  critical size = 37495.7 pairs, barrier = 1287.7 kT
Miscut 0.2 deg: L = 72.19 nm, peak S = 11.7271, ln S = 2.4619
  critical size = 7.3 pairs, barrier = 18.0 kT
Nuclei per L x L patch per layer, 3.5 deg: log10 M = -556
Nuclei per L x L patch per layer, 0.2 deg: M = 3.76
Threshold M = 1: miscut = 0.215 deg, L = 67.3 nm
Copy probabilities of six layers, N = 7.3: 0.464, 0.693, 0.559, 0.464, 0.693, 0.559
Copy probability of a full 6H period at this N = 0.0323
Largest over all N = 0.0628 at N = 30 pairs
Further cubic layers, N = 100: simulated 7.11, formula 7.12
N for a mean of 100 further cubic layers = 235 pairs
  radius of that island = 2.48 nm
Untemplated edge width, 10 um film at 3.5 deg = 163 um
Neglected, six-bilayer bunching at 3.5 deg: L = 24.7 nm, S = 2.258
  M = 3.83e-18; nuclei in whole film = 2.49e-02 per cm^2
Neglected, slow attachment D/k = 10 nm at 3.5 deg: peak S = 1.374
  barrier then = 139 kT
Neglected, desorption: 10 percent lower S-1 at 0.2 deg if diffusion length = 31 nm
Neglected, step motion: F L^2/D = 1.4e-04 at 0.2 deg
Step energy 1.8 eV/nm instead: threshold miscut = 0.152 deg
Step energy 2.2 eV/nm instead: threshold miscut = 0.293 deg
Field after +++ reversed in sign: period copy probability = 0.0270
```
